**Germanium p-i-n dark current after a 30 meV gap reduction**

At 300 K, with densities of states, mobilities and lifetimes fixed, the diffusion current grows by $r=e^{\delta/kT}=3.19$, where $\delta$ is the gap reduction. Midgap generation grows by $\sqrt r=1.79$ at fixed generation width, and by 1.82 when the fall of the built-in voltage is included. The program asserts the growth of the carrier densities against Fermi-Dirac neutrality, and the contact current against a finite-difference solution of the diffusion equation. It also asserts the trap emission formula against the time evolution of the trap occupancy, and the generation width against direct integration of the Shockley-Read-Hall rate. For the strained valence band, it asserts the hole energies against matrix diagonalization and the absence of a first-order shear effect on the thermal hole sum. The output shows total growth by 1.84 for a 5 ns lifetime and by 3.15 for 10 µs. It also shows that under biaxial (001) tension the factors for $n_i^2$ and $n_i$, with $n_i$ the intrinsic density, fall to about 1.89 and 1.37, because the valence density of states does not stay fixed. Material parameters are rough typical values.

## Verification by program

```python
"""Dark current of a germanium p-i-n diode when its gap falls by d.
Result under test, at fixed densities of states, mobilities and lifetimes:
  diffusion current grows by r = exp(d/kT);
  midgap generation grows by sqrt(r) times a small generation-width factor.
Symbols: Nc, Nv effective densities of states; ni intrinsic density;
tau lifetime; W i-layer width; VR reverse bias; Vbi built-in voltage.
Lengths are in cm, densities in cm^-3, energies in eV, unless noted.
Material parameters are rough typical values for germanium.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
T = 300.0
kT = const.k * T / q
gap0, drop = 0.66, 0.030
gap1 = gap0 - drop
Nc, Nv = 1.0e19, 5.0e18
doping = 1.0e18
W, t_contact = 0.5e-4, 0.2e-4
VR = 1.0
mu_n, mu_p = 1500.0, 500.0          # minority mobilities, cm^2/Vs
Dn, Dp = mu_n * kT, mu_p * kT
tau_bad, tau_good = 5e-9, 10e-6
r = np.exp(drop / kT)


def intrinsic(gap):
    return np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT))


def built_in(gap):
    return kT * np.log(doping**2 / intrinsic(gap)**2)


def layer_current(gap, D, tau, thickness):
    L = np.sqrt(D * tau)
    return q * D * intrinsic(gap)**2 / (doping * L * np.tanh(thickness / L))


def diffusion_current(gap, tau):
    return (layer_current(gap, Dn, tau, t_contact)
            + layer_current(gap, Dp, tau, t_contact))


def generation_width(gap, tn, tp):
    extra = kT * np.log((tn + tp)**2 / (tn * tp))
    return W * (VR + extra) / (VR + built_in(gap))


def generation_current(gap, tn, tp):
    return q * intrinsic(gap) * generation_width(gap, tn, tp) / (tn + tp)


# --- Fermi-Dirac statistics and neutrality, independent of mass action ---
nodes, weights = np.polynomial.legendre.leggauss(240)
s = 4.0 * (nodes + 1)
ws = 4.0 * weights


def fermi_density(N, eta):
    integrand = 2 * s**2 / (1 + np.exp(s**2 - eta))
    return N * 2 / np.sqrt(np.pi) * np.sum(ws * integrand)


def equilibrium(gap, net_donors):
    def charge(eta):
        return (fermi_density(Nc, eta)
                - fermi_density(Nv, -gap / kT - eta) - net_donors)
    eta = brentq(charge, -gap / kT - 5, 5, xtol=1e-13)
    return fermi_density(Nc, eta), fermi_density(Nv, -gap / kT - eta)


n_a = equilibrium(gap0, 0.0)[0]
n_b = equilibrium(gap1, 0.0)[0]
assert abs(n_a / intrinsic(gap0) - 1) < 1e-4
assert abs(n_b / n_a / np.sqrt(r) - 1) < 1e-4
minority_a = equilibrium(gap0, -doping)[0]
minority_b = equilibrium(gap1, -doping)[0]
assert abs(minority_b / minority_a / r - 1) < 1e-4
degeneracy_factor = minority_a / (intrinsic(gap0)**2 / doping)

# --- Diffusion equation by finite differences in a layer 0.7 L thick ---
L_test = np.sqrt(Dn * tau_bad)
t_test = 0.7 * L_test
M = 2000
h = t_test / M
p0 = intrinsic(gap0)**2 / doping
band = np.zeros((3, M - 1))
band[0, 1:] = 1.0
band[1] = -2.0 - (h / L_test)**2
band[2, :-1] = 1.0
rhs = np.full(M - 1, -p0 * (h / L_test)**2)
rhs[-1] -= p0
profile = np.concatenate(([0.0], solve_banded((1, 1), band, rhs), [p0]))
slope = (-3 * profile[0] + 4 * profile[1] - profile[2]) / (2 * h)
J_numeric = q * Dn * slope
assert abs(J_numeric / layer_current(gap0, Dn, tau_bad, t_test) - 1) < 1e-5


# --- Trap kinetics: integrate the occupancy in time to its steady state ---
def kinetic_generation(gap, trap_above_valence, tn, tp):
    Nt = 1e14
    n1 = Nc * np.exp(-(gap - trap_above_valence) / kT)
    p1 = Nv * np.exp(-trap_above_valence / kT)
    en, ep = 1e-9 * n1 / (tn * Nt), 1e-9 * p1 / (tp * Nt)   # per ns
    sol = solve_ivp(lambda t, f: ep * (1 - f) - en * f, (0, 2000), [0.0],
                    method="LSODA", rtol=1e-9, atol=1e-12)
    return Nt * en * sol.y[0, -1] * 1e9


def intrinsic_level(gap):
    return gap / 2 + 0.5 * kT * np.log(Nv / Nc)


for tn, tp in ((5e-9, 5e-9), (2e-9, 8e-9)):
    g_a = kinetic_generation(gap0, intrinsic_level(gap0), tn, tp)
    g_b = kinetic_generation(gap1, intrinsic_level(gap1), tn, tp)
    assert abs(g_a * (tn + tp) / intrinsic(gap0) - 1) < 1e-5
    assert abs(g_b / g_a / np.sqrt(r) - 1) < 1e-5
    depth = intrinsic_level(gap0) + 0.05
    n1 = Nc * np.exp(-(gap0 - depth) / kT)
    p1 = Nv * np.exp(-depth / kT)
    g_off = kinetic_generation(gap0, depth, tn, tp)
    assert abs(g_off * (tp * n1 + tn * p1) / intrinsic(gap0)**2 - 1) < 1e-5
level = intrinsic_level(gap0)
pinned_ratio = (kinetic_generation(gap1, level, tau_bad, tau_bad)
                / kinetic_generation(gap0, level, tau_bad, tau_bad))
assert abs(pinned_ratio / (2 * r / (1 + r)) - 1) < 1e-5
geometric_factor = (kinetic_generation(gap0, gap0 / 2, tau_bad, tau_bad)
                    / kinetic_generation(gap0, level, tau_bad, tau_bad))


# --- Shockley-Read-Hall rate integrated through the i-layer ---
def integrated_generation(gap, tn, tp):
    ni = intrinsic(gap)
    total = VR + built_in(gap)
    x = np.linspace(0, W, 100001)
    n = doping * np.exp(-total * x / W / kT)
    p = doping * np.exp(-total * (1 - x / W) / kT)
    rate = (ni**2 - n * p) / (tp * (n + ni) + tn * (p + ni))
    return q * np.sum((rate[1:] + rate[:-1]) / 2) * (x[1] - x[0])


for tn, tp in ((5e-9, 5e-9), (2e-9, 8e-9)):
    for gap in (gap0, gap1):
        ratio = integrated_generation(gap, tn, tp) \
            / generation_current(gap, tn, tp)
        assert abs(ratio - 1) < 3e-4
width_factor = (generation_width(gap1, tau_bad, tau_bad)
                / generation_width(gap0, tau_bad, tau_bad))
gen_ratio = (integrated_generation(gap1, tau_bad, tau_bad)
             / integrated_generation(gap0, tau_bad, tau_bad))
assert abs(gen_ratio / (np.sqrt(r) * width_factor) - 1) < 3e-4

# --- Strained valence band: energies in kT, hbar^2/(2 m0) = 1 ---
g1, g2, g3 = 13.38, 4.24, 5.69       # Luttinger parameters


def hole_energies(kx, ky, kz, shear):
    Q = g2 * (kx**2 + ky**2 - 2 * kz**2) + shear
    R2 = 3 * (g2**2 * (kx**2 - ky**2)**2 + 4 * g3**2 * kx**2 * ky**2)
    S2 = 12 * g3**2 * kz**2 * (kx**2 + ky**2)
    root = np.sqrt(Q**2 + R2 + S2)
    centre = g1 * (kx**2 + ky**2 + kz**2)
    return centre - root, centre + root


m = np.array([1.5, 0.5, -0.5, -1.5])
Jz = np.diag(m).astype(complex)
Jplus = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
Jx, Jy = (Jplus + Jplus.T) / 2, (Jplus - Jplus.T) / 2j
J = (Jx, Jy, Jz)
kvec = np.array([0.31, -0.22, 0.45])
H = (g1 + 2.5 * g2) * np.dot(kvec, kvec) * np.eye(4, dtype=complex)
for i in range(3):
    H -= 2 * g2 * kvec[i]**2 * J[i] @ J[i]
    for j in range(i):
        H -= 2 * g3 * kvec[i] * kvec[j] * (J[i] @ J[j] + J[j] @ J[i])
H += 0.6 * (Jz @ Jz - 1.25 * np.eye(4))
low, high = hole_energies(*kvec, 0.6)
assert np.allclose(np.linalg.eigvalsh(H), [low, low, high, high], atol=1e-10)

xr, wr = np.polynomial.legendre.leggauss(80)
xa, wa = np.polynomial.legendre.leggauss(30)
k = (2.5 * (xr + 1))[:, None, None]
wk = (2.5 * wr)[:, None, None]
cos_t = (0.5 * (xa + 1))[None, :, None]
phi = (np.pi / 4 * (xa + 1))[None, None, :]
w_angle = (0.5 * wa)[None, :, None] * (np.pi / 4 * wa)[None, None, :]
sin_t = np.sqrt(1 - cos_t**2)
ux, uy, uz = sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t


def hole_sum(shear):
    lo, hi = hole_energies(k * ux, k * uy, k * uz, shear)
    return np.sum(wk * w_angle * k**2 * (np.exp(-lo) + np.exp(-hi)))


Z0 = hole_sum(0.0)
a_lo, a_hi = hole_energies(ux, uy, uz, 0.0)
Z_radial = np.sum(w_angle * np.sqrt(np.pi) / 4 * (a_lo**-1.5 + a_hi**-1.5))
assert abs(Z0 / Z_radial - 1) < 1e-5
linear_response = (hole_sum(0.01) - hole_sum(-0.01)) / (0.02 * Z0)
assert abs(linear_response) < 1e-3

a_L, a_direct, b_shear, c_ratio = -3.0, -9.0, -2.3, 0.37
volume_per_strain = 2 - 2 * c_ratio
shear_per_strain = -b_shear * (1 + 2 * c_ratio)
indirect_slope = -a_L * volume_per_strain + shear_per_strain
direct_slope = -a_direct * volume_per_strain + shear_per_strain
strain = drop / indirect_slope
shear_energy = shear_per_strain * strain
shear_kT = shear_energy / kT
Nv_factor = np.exp(-shear_kT) * hole_sum(shear_kT) / Z0
r_strain = r * Nv_factor

# --- Sizes of field effects ---
hbar, m0 = const.hbar, const.m_e


def field(gap):
    return (VR + built_in(gap)) / (W * 1e-2)      # V/m


def emission_enhancement(gap):
    mass = 0.12 * m0
    theta = (4 / 3 * np.sqrt(2 * mass) * (kT * q)**1.5
             / (q * hbar * field(gap)))
    return 1 + quad(lambda y: np.exp(y - theta * y**1.5),
                    0, gap / 2 / kT, limit=200)[0]


direct_gap, reduced_mass = 0.80, 0.02 * m0
tunnel_exponent = (4 * np.sqrt(2 * reduced_mass) * (direct_gap * q)**1.5
                   / (3 * q * hbar * field(gap0)))
contact_depletion = (16 * const.epsilon_0 * field(gap0)
                     / (q * doping * 1e6)) * 1e9
narrowing = 0.020
kT_hot = const.k * 350 / q


def share_gap(log_tau):
    tau = np.exp(log_tau)
    return np.log(generation_current(gap0, tau, tau)
                  / diffusion_current(gap0, tau))


tau_cross = np.exp(brentq(share_gap, np.log(1e-9), np.log(1e-3)))

print(f"Temperature {T:.0f} K, kT = {kT*1e3:.3f} meV")
print(f"Gap before, after: {gap0:.3f}, {gap1:.3f} eV")
print(f"Nc, Nv: {Nc:.1e}, {Nv:.1e} cm^-3")
print(f"Contact doping, each side: {doping:.1e} cm^-3")
print(f"i-layer, contact layer: {W*1e4:.2f}, {t_contact*1e4:.2f} um")
print(f"Reverse bias: {VR:.1f} V")
print(f"Minority mobilities n, p: {mu_n:.0f}, {mu_p:.0f} cm^2/Vs")
print(f"Diffusion constants n, p: {Dn:.2f}, {Dp:.2f} cm^2/s")
print(f"drop/kT = {drop/kT:.4f}")
print(f"Diffusion factor r = {r:.3f}")
print(f"Midgap factor sqrt(r), fixed width = {np.sqrt(r):.3f}")
print(f"ni before, after: {intrinsic(gap0):.3e}, {intrinsic(gap1):.3e} cm^-3")
print(f"Fermi-Dirac ni ratio = {n_b/n_a:.4f}")
print(f"Vbi before, after: {built_in(gap0):.4f}, {built_in(gap1):.4f} V")
wg0 = generation_width(gap0, tau_bad, tau_bad) * 1e4
wg1 = generation_width(gap1, tau_bad, tau_bad) * 1e4
print(f"Generation width before, after: {wg0:.4f}, {wg1:.4f} um")
print(f"Generation-width factor = {width_factor:.4f}")
print(f"Generation factor with width change = {gen_ratio:.3f}")
print(f"Factor for trap pinned to a band edge = {pinned_ratio:.3f}")
print(f"Intrinsic level minus midgap = {(level-gap0/2)*1e3:.2f} meV")
print(f"Current, geometric-midgap/intrinsic trap = {geometric_factor:.3f}")
for name, tau in (("5 ns", tau_bad), ("10 us", tau_good)):
    d0, d1 = (diffusion_current(g, tau) * 1e3 for g in (gap0, gap1))
    j0, j1 = (generation_current(g, tau, tau) * 1e3 for g in (gap0, gap1))
    print(f"[{name}] diffusion lengths n, p: {np.sqrt(Dn*tau)*1e4:.2f}, "
          f"{np.sqrt(Dp*tau)*1e4:.2f} um")
    print(f"[{name}] diffusion before, after: {d0:.5f}, {d1:.5f} mA/cm^2")
    print(f"[{name}] generation before, after: {j0:.5f}, {j1:.5f} mA/cm^2")
    print(f"[{name}] total before, after: {d0+j0:.5f}, {d1+j1:.5f} mA/cm^2")
    print(f"[{name}] initial diffusion share = {d0/(d0+j0):.4f}")
    print(f"[{name}] total factor = {(d1+j1)/(d0+j0):.3f}")
print(f"Lifetime for equal currents = {tau_cross*1e6:.3f} us")
print(f"Rough a_L, a_direct, b: {a_L}, {a_direct}, {b_shear} eV")
print(f"Rough C12/C11 = {c_ratio}")
print(f"At 0.2% strain, direct-gap drop = {direct_slope*2:.1f} meV")
print(f"At 0.2% strain, indirect-gap drop = {indirect_slope*2:.1f} meV")
print(f"Strain for 30 meV indirect drop = {strain*100:.3f} %")
print(f"Volume, shear parts: {(drop-shear_energy)*1e3:.1f}, "
      f"{shear_energy*1e3:.1f} meV")
print(f"First-order shear response of hole sum = {linear_response:.1e}")
print(f"Strained/unstrained Nv = {Nv_factor:.3f}")
print(f"Strain-corrected ni^2 factor = {r_strain:.3f}")
print(f"Strain-corrected ni factor = {np.sqrt(r_strain):.3f}")
print(f"Degeneracy factor, p-contact minority density = "
      f"{degeneracy_factor:.3f}")
print(f"Assumed 20 meV contact narrowing: diffusion x "
      f"{np.exp(narrowing/kT):.2f}")
print(f"i-layer field before, after: {field(gap0)*1e-8:.4f}, "
      f"{field(gap1)*1e-8:.4f} MV/cm")
print(f"Field-enhanced emission before, after (0.12 m0): "
      f"{emission_enhancement(gap0):.3f}, {emission_enhancement(gap1):.3f}")
print(f"Direct tunnelling exponent (0.80 eV, 0.02 m0) = "
      f"{tunnel_exponent:.0f}")
print(f"Depletion into each contact = {contact_depletion:.2f} nm")
print(f"Factors at 350 K: diffusion {np.exp(drop/kT_hot):.3f}, "
      f"midgap {np.exp(drop/(2*kT_hot)):.3f}")
print("all good")
```

Running it gives:

```
Temperature 300 K, kT = 25.852 meV
Gap before, after: 0.660, 0.630 eV
Nc, Nv: 1.0e+19, 5.0e+18 cm^-3
Contact doping, each side: 1.0e+18 cm^-3
i-layer, contact layer: 0.50, 0.20 um
Reverse bias: 1.0 V
Minority mobilities n, p: 1500, 500 cm^2/Vs
Diffusion constants n, p: 38.78, 12.93 cm^2/s
drop/kT = 1.1605
Diffusion factor r = 3.191
Midgap factor sqrt(r), fixed width = 1.786
ni before, after: 2.022e+13, 3.612e+13 cm^-3
Fermi-Dirac ni ratio = 1.7864
Vbi before, after: 0.5589, 0.5289 V
Generation width before, after: 0.3322, 0.3388 um
Generation-width factor = 1.0196
Generation factor with width change = 1.821
Factor for trap pinned to a band edge = 1.523
Intrinsic level minus midgap = -8.96 meV
Current, geometric-midgap/intrinsic trap = 0.943
[5 ns] diffusion lengths n, p: 4.40, 2.54 um
[5 ns] diffusion before, after: 0.16948, 0.54086 mA/cm^2
[5 ns] generation before, after: 10.76199, 19.60292 mA/cm^2
[5 ns] total before, after: 10.93147, 20.14379 mA/cm^2
[5 ns] initial diffusion share = 0.0155
[5 ns] total factor = 1.843
[10 us] diffusion lengths n, p: 196.92, 113.69 um
[10 us] diffusion before, after: 0.16930, 0.54031 mA/cm^2
[10 us] generation before, after: 0.00538, 0.00980 mA/cm^2
[10 us] total before, after: 0.17468, 0.55011 mA/cm^2
[10 us] initial diffusion share = 0.9692
[10 us] total factor = 3.149
Lifetime for equal currents = 0.318 us
Rough a_L, a_direct, b: -3.0, -9.0, -2.3 eV
Rough C12/C11 = 0.37
At 0.2% strain, direct-gap drop = 30.7 meV
At 0.2% strain, indirect-gap drop = 15.6 meV
Strain for 30 meV indirect drop = 0.386 %
Volume, shear parts: 14.6, 15.4 meV
First-order shear response of hole sum = -1.3e-07
Strained/unstrained Nv = 0.592
Strain-corrected ni^2 factor = 1.888
Strain-corrected ni factor = 1.374
Degeneracy factor, p-contact minority density = 0.932
Assumed 20 meV contact narrowing: diffusion x 2.17
i-layer field before, after: 0.0312, 0.0306 MV/cm
Field-enhanced emission before, after (0.12 m0): 1.592, 1.581
Direct tunnelling exponent (0.80 eV, 0.02 m0) = 222
Depletion into each contact = 2.76 nm
Factors at 350 K: diffusion 2.704, midgap 1.644
all good
```
